SOLUTION KEY: LIGAND CARRY-OVER IN THE MASS BALANCE OF THERMAL ATOMIC LAYER ETCHING

Problem

An Al₂O₃ film on a quartz microbalance is etched in two-step cycles. Step A fluorinates the surface, Al₂O₃ → 2 AlF₃. Step B exchanges ligands and carries the fluoride away as a volatile product. The cycle has become periodic, and the exercise gives these readings:

ΔM_A = +11.6 ng/cm²
ΔM_B = −31.8 ng/cm²

(a) Derive the ratio ΔM_B/ΔM_A for the case that step A does nothing but convert oxide to fluoride.
(b) Find where that assumption enters.
(c) Derive the first correction when step B leaves ligands that step A removes.
(d) Evaluate the correction.
(e) State what the departure from the ideal ratio proves.

Conventions and premises

ΔM is the change in film mass per unit area over one step and its purge, with a gain positive. M_ox and M_fl are the masses of one formula unit of oxide and fluoride, and one oxide unit yields ν fluoride units; here ν = 2. EPC is the oxide thickness lost per cycle, and ρ is the uniform density of the oxide.

The readings are taken as true film mass changes. Oxide leaves the film through conversion to fluoride, and the oxygen leaves during step A. Fluoride leaves during step B. Periodic means that the surface layer is the same at the end of every cycle.

(a) The ideal balance

Let m be the oxide mass converted per unit area and cycle. It contains m/M_ox formula units, which become νm/M_ox units of fluoride. The mass gained per unit mass of converted oxide is

γ = (ν M_fl − M_ox)/M_ox.

For Al₂O₃ the oxide unit has 101.96 amu and the gain is 65.99 amu, so γ = 0.6472. Step A therefore gives

ΔM_A = γm.

In the periodic state step B removes as much fluoride as step A forms. Since ν M_fl/M_ox = 1 + γ,

ΔM_B = −(1 + γ)m.

Division eliminates m:

r₀ = ΔM_B/ΔM_A = −(1 + γ)/γ = −ν M_fl/(ν M_fl − M_ox) = −2.545.

Addition gives ΔM_A + ΔM_B = −m. With m = ρ·EPC this becomes

EPC = −(ΔM_A + ΔM_B)/ρ.

(b) Where the assumption enters

The assumption enters in the line ΔM_A = γm, which attributes the whole reading of step A to conversion. It enters again in ΔM_B, which is attributed wholly to fluoride removal.

Now let step B leave s ligands X per unit area, each in the place of one fluorine atom of the fluoride. Step A puts fluorine back in these places. The film then carries an extra mass per unit area

L = s(M_X − M_F)

at the end of step B, and loses it in step A. Here M_X and M_F are the masses of one ligand and one fluorine atom. The two readings become

ΔM_A = γm − L
ΔM_B = −(1 + γ)m + L.

L cancels in the sum, so the formula for EPC is unchanged. The ratio does change, and so does any value of m drawn from one step alone.

(c) The first correction

Let λ = L/m, with 0 ≤ λ < γ so that step A still shows a gain. Then

r = −(1 + γ − λ)/(γ − λ) = −1 − 1/(γ − λ).

Subtracting r₀ = −1 − 1/γ gives the full correction

r − r₀ = −λ/[γ(γ − λ)].

To first order in λ,

r ≈ r₀ − λ/γ².

The ratio becomes more negative because L reduces both readings by the same amount, and the reading of step A is the smaller in magnitude. The first-order term falls short of the full correction by the fraction λ/γ of the latter.

The converted mass estimated from a single step is also shifted:

from step A: ΔM_A/γ = m − L/γ
from step B: −ΔM_B/(1 + γ) = m − L/(1 + γ).

Both estimates are too low for L > 0, and the one from step A is the lower.

Solving the two balance equations for the unknowns gives

m = −(ΔM_A + ΔM_B)
L = −(1 + γ)ΔM_A − γΔM_B.

(d) Size of the correction

The readings give

m = 20.2 ng/cm²
L = 1.47 ng/cm²
λ = 0.0730.

Ratio of the steps:
ideal value r₀ = −2.545
first-order correction −λ/γ² = −0.174
full correction r − r₀ = −0.196
measured ratio r = −2.741

The first-order term is 6.8 % of the ideal ratio. It falls short of the full correction by 11 % of the latter.

Converted oxide mass:
from the sum of both steps, 20.2 ng/cm²
from step A with L ignored, 17.9 ng/cm²
from step B with L ignored, 19.3 ng/cm²

For a model film with an assumed density of 3.0 g/cm³, the sum gives EPC = 0.673 Å. Step A alone, with L ignored, would give 0.597 Å.

To turn L into a number of ligands, take a model ligand with an assumed mass of 80 amu. Each exchange with fluorine then changes the mass by 61.0 amu, and

s = L/(M_X − M_F) = 0.145 per nm².

The cycle forms νm/M_ox = 2.39 AlF₃ units per nm², so the model has 0.061 residual ligands for each fluoride unit formed. This small number of ligands shifts the step A estimate of m by the larger fraction λ/γ = 0.11.

(e) What the departure proves

First, the departure must exceed the reading error. Assume that the two readings have independent errors, each with standard deviation u = 0.1 ng/cm². The expression for L is linear in the readings, so its standard deviation is

u_L = u √[(1 + γ)² + γ²] = 0.18 ng/cm².

The value of L found above is 8.3 times u_L. Under this error model the departure is resolved.

Second, two readings cannot separate two kinds of carry-over. Suppose that a mass h per unit area of fluorinating gas is adsorbed in step A, stays through the purge and leaves in step B. Then

ΔM_A = γm − L + h
ΔM_B = −(1 + γ)m + L − h.

The sum is still −m, but the combination used for L now yields

−(1 + γ)ΔM_A − γΔM_B = L − h.

The departure thus measures the net carry-over L − h. It equals the ligand term L if h = 0. Since h cannot be negative, the value in (d) is otherwise a lower bound on L, apart from reading error.

Final answer

The ideal ratio is −2.545, and ligand carry-over changes it by −λ/γ² to first order. For the given readings with h = 0, this term is −0.174, and the carried mass is 1.47 ng/cm² per cycle. The etch per cycle obtained from the sum of both readings needs no correction for it.